# Bowing of a pinned ferroelectric stacking wall in a perpendicular field: a program that tests the result

```python
"""Pinned ferroelectric stacking wall in a perpendicular field.

Result under test: a wall of isotropic line tension gamma between domains of
areal polarization +P and -P in a field E has curvature radius
    R = gamma / (2 P E).
gamma: energy per length; P: zero-field dipole per area; E: D/epsilon0;
span: distance between the two rigid pins; pressure: 2 P E.
Internal units: eV, angstrom, elementary charge, volt.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

# Rough inputs, regime of a parallel-stacked MoS2 bilayer between hBN gates
gamma = 0.10              # eV/angstrom
P = 3.3e-4                # e/angstrom
field_MV_cm = 3.0
span_nm = 400.0
temperature = 300.0       # K
poisson = 0.25
layer_spacing = 6.5       # angstrom
wall_width = 100.0        # angstrom
hbn_permittivity = 3.3
hbn_breakdown = 10.0      # MV/cm
band_gap = 1.3            # eV

MV_cm = 1e8 * const.angstrom       # one MV/cm in V/angstrom
E = field_MV_cm * MV_cm
span = span_nm * 10.0
pressure = 2 * P * E
R = gamma / pressure
half_angle = np.arcsin(span / (2 * R))
sag = R - np.sqrt(R**2 - span**2 / 4)
swept = R**2 * (half_angle - np.sin(half_angle) * np.cos(half_angle))
E_max = gamma / (P * span)
E_contact = E_max / 2

# Unit check in SI
R_si = (gamma * const.e / const.angstrom) / (
    2 * P * const.e / const.angstrom * field_MV_cm * 1e8)
assert abs(R_si / const.angstrom / R - 1) < 1e-10


# Field energy of mirror-related domains from a two-layer quantum model
def layer_energy(sign, drop, asymmetry=0.12, hopping=1.0):
    half = (sign * asymmetry + drop) / 2
    return np.linalg.eigvalsh([[-half, hopping], [hopping, half]])[0]


step = 1e-3
dipole = -(layer_energy(1, step) - layer_energy(1, -step)) / (2 * step)


def pressure_error(drop):
    return layer_energy(-1, drop) - layer_energy(1, drop) - 2 * dipole * drop


drop = 0.2
single_gain = layer_energy(1, 0) - layer_energy(1, drop)
assert abs(single_gain / (dipole * drop) - 1) > 0.1   # polarizability matters
assert abs(pressure_error(drop) / (2 * dipole * drop)) < 0.02  # but cancels
assert abs(pressure_error(drop) / pressure_error(drop / 2) - 8) < 0.4


def relax_wall(push, stiffness_ratio=1.0, pieces=400):
    """Minimize sum gamma*sqrt(dx^2+c*dy^2) - push*area over node heights."""
    dx = span / pieces
    y = np.zeros(pieces + 1)
    c = stiffness_ratio
    for _ in range(60):
        dy = np.diff(y)
        root = np.sqrt(dx**2 + c * dy**2)
        slope_force = gamma * c * dy / root
        gradient = slope_force[:-1] - slope_force[1:] - push * dx
        k = gamma * c * dx**2 / root**3
        hessian = (np.diag(k[:-1] + k[1:]) - np.diag(k[1:-1], 1)
                   - np.diag(k[1:-1], -1))
        change = np.linalg.solve(hessian, -gradient)
        y[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("wall relaxation did not converge")
    return np.linspace(0, span, pieces + 1), y, hessian


def local_radii(x, y, skip=20):
    """Radii of circles through triples of separated nodes."""
    p = np.column_stack((x, y))
    a, b, c = p[:-2 * skip], p[skip:-skip], p[2 * skip:]
    ab, bc, ac = b - a, c - b, c - a
    cross = np.abs(ab[:, 0] * ac[:, 1] - ab[:, 1] * ac[:, 0])
    lengths = [np.hypot(v[:, 0], v[:, 1]) for v in (ab, bc, ac)]
    return lengths[0] * lengths[1] * lengths[2] / (2 * cross)


# Constant curvature and inverse dependence on field
for factor in (0.5, 1.0, 1.5):
    x, y, _ = relax_wall(factor * pressure)
    assert np.max(np.abs(local_radii(x, y) * factor / R - 1)) < 1e-3
x, y, curved_hessian = relax_wall(pressure)
relaxed_radius = np.mean(local_radii(x, y))
relaxed_sag = y.max()
assert abs(relaxed_sag / sag - 1) < 1e-3
assert abs(np.sum((y[1:] + y[:-1]) / 2 * np.diff(x)) / swept - 1) < 1e-3


# Arcs through both pins: existence limit and the two equilibria
def arc_energy(phi, field):
    length = span * phi / np.sin(phi)
    area = span**2 / 4 * (phi - np.sin(phi) * np.cos(phi)) / np.sin(phi)**2
    return gamma * length - 2 * P * field * area


angles = np.linspace(0.02, np.pi - 0.02, 6000)
assert np.all(np.diff(arc_energy(angles, 1.02 * E_max)) < 0)
change = np.diff(arc_energy(angles, E))
turns = np.where(change[:-1] * change[1:] < 0)[0]
assert len(turns) == 2
assert change[turns[0]] < 0 < change[turns[1]]
assert abs(angles[turns[0] + 1] - half_angle) < 2e-3
assert abs(angles[turns[1] + 1] - (np.pi - half_angle)) < 2e-3


# Stability under every normal displacement, units gamma = R = 1
def lowest_mode(phi, pieces=40):
    dphi = 2 * phi / pieces

    def energy(eta):
        r = 1 + np.concatenate(([0.0], eta, [0.0]))
        a, b = r[:-1], r[1:]
        chord = np.sqrt(a * a + b * b - 2 * a * b * np.cos(dphi))
        return np.sum(chord - a * b * np.sin(dphi) / 2)

    n, h = pieces - 1, 1e-3
    unit = np.eye(n) * h
    matrix = np.zeros((n, n))
    for i in range(n):
        for j in range(i, min(i + 2, n)):
            u, v = unit[i], unit[j]
            matrix[i, j] = matrix[j, i] = (
                energy(u + v) - energy(u - v)
                - energy(v - u) + energy(-u - v)) / (4 * h * h)
    return np.linalg.eigvalsh(matrix)[0] / dphi


modes = []
for degrees in (80, 100):
    phi = np.radians(degrees)
    expected = (np.pi / (2 * phi))**2 - 1
    modes.append(lowest_mode(phi))
    assert abs(modes[-1] / expected - 1) < 0.03
assert modes[0] > 0 > modes[1]

# Free circular bubble: R is an energy maximum
radii = np.linspace(0.5 * R, 1.5 * R, 2001)
bubble = 2 * np.pi * radii * gamma - pressure * np.pi * radii**2
assert abs(radii[np.argmax(bubble)] / R - 1) < 1e-3


# Neighbouring walls of an equilateral triangle meet on the corner bisector
def crosses_bisector(radius):
    t = np.linspace(1e-5, 0.5, 50000) * span
    height = (np.sqrt(radius**2 - (t - span / 2)**2)
              - np.sqrt(radius**2 - span**2 / 4))
    return np.any(height > t * np.tan(np.pi / 6))


assert not crosses_bisector(gamma / (2 * P * 0.98 * E_contact))
assert crosses_bisector(gamma / (2 * P * 1.02 * E_contact))

# Directional tension: strain energy of a slip profile, shear modulus = 1
a = (1 + poisson) / (1 - poisson)
stiffness = 1 + a
lame = 2 * poisson / (1 - poisson)
for theta in (0.0, 0.4, 1.1, np.pi / 2):
    slip = np.array([1.0, 0.0])
    normal = np.array([-np.sin(theta), np.cos(theta)])
    strain = (np.outer(slip, normal) + np.outer(normal, slip)) / 2
    modulus = lame * np.trace(strain)**2 + 2 * np.sum(strain**2)
    assert abs(modulus - (1 + a * np.sin(theta)**2)) < 1e-12


def soliton_energy(modulus, pieces=240):
    """Relax a wall profile in the stacking potential sin(pi u)^2."""
    s = np.linspace(-3, 3, pieces + 1)
    ds = s[1] - s[0]

    def value_and_gradient(inner):
        u = np.concatenate(([0.0], inner, [1.0]))
        du = np.diff(u)
        value = (modulus * np.sum(du**2) / (2 * ds)
                 + ds * np.sum(np.sin(np.pi * u)**2))
        grad = (modulus * (du[:-1] - du[1:]) / ds
                + ds * np.pi * np.sin(2 * np.pi * inner))
        return value, grad

    start = np.clip(s[1:-1] + 0.5, 0, 1)
    result = minimize(value_and_gradient, start, jac=True, method="L-BFGS-B",
                      options={"maxiter": 5000, "maxfun": 10000,
                               "ftol": 1e-13, "gtol": 1e-7})
    return result.fun


for modulus in (1.0, stiffness):
    continuum = quad(lambda u: np.sqrt(2 * modulus) * np.sin(np.pi * u), 0, 1)[0]
    assert abs(soliton_energy(modulus) / continuum - 1) < 4e-3

# Elliptic wall, slip direction parallel to the line between the pins
x_dir, y_dir, _ = relax_wall(pressure, stiffness)
directional_sag = R * (1 - np.sqrt(1 - span**2 / (4 * R**2 * stiffness)))
assert abs(y_dir.max() / directional_sag - 1) < 1e-3
middle = len(local_radii(x_dir, y_dir)) // 2
top_radius = local_radii(x_dir, y_dir)[middle]
assert abs(top_radius / (stiffness * R) - 1) < 2e-3

# Thermal wandering at the middle of the wall
kT = const.k * temperature / const.e
_, _, flat_hessian = relax_wall(0.0)
mid = len(flat_hessian) // 2
flat_variance = kT * np.linalg.inv(flat_hessian)[mid, mid]
assert abs(flat_variance / (kT * span / (4 * gamma)) - 1) < 1e-6
thermal_rms = np.sqrt(kT * np.linalg.inv(curved_hessian)[mid, mid])

# Stray-field part of the tension, two charged planes per domain, unscreened
coulomb = const.e / (4 * np.pi * const.epsilon_0 * const.angstrom)
ratio = span / layer_spacing
# The logarithmic variable resolves both the layer spacing and the span.
integral = quad(lambda q: np.exp(2 * q) * np.log1p(np.exp(-2 * q)),
                -20, np.log(ratio), limit=200)[0]
assert abs(integral - (np.log(ratio) + 0.5)) < 1e-5
stray_tension = -4 * coulomb * P**2 * integral

hbn_field = field_MV_cm / hbn_permittivity
voltage_bound = E * layer_spacing
potential_step = P * const.e / const.angstrom / const.epsilon_0

print("INPUTS (rough typical values)")
print(f"line tension gamma = {gamma:.3f} eV/angstrom")
print(f"areal polarization P = {P:.2e} e/angstrom")
print(f"potential step P/epsilon0 = {potential_step:.4f} V")
print(f"field E = D/epsilon0 = {field_MV_cm:.2f} MV/cm")
print(f"same field = {E:.4f} V/angstrom")
print(f"pin spacing = {span_nm:.1f} nm")
print("ISOTROPIC WALL")
print(f"pressure 2PE = {pressure:.3e} eV/angstrom^2")
print(f"radius R = {R / 10:.1f} nm")
print(f"radius R = {R:.0f} angstrom")
print(f"radius of numerically relaxed wall = {relaxed_radius / 10:.1f} nm")
print(f"half-angle = {np.degrees(half_angle):.2f} degrees")
print(f"sag = {sag / 10:.2f} nm")
print(f"sag of numerically relaxed wall = {relaxed_sag / 10:.2f} nm")
print(f"swept area = {swept / 100:.0f} nm^2")
print(f"contact field in triangular network = {E_contact / MV_cm:.2f} MV/cm")
print(f"maximum field for two pins = {E_max / MV_cm:.2f} MV/cm")
print(f"maximum field for two pins = {E_max:.4f} V/angstrom")
print(f"lowest mode, half-angle 80 deg = {modes[0]:.3f} gamma/R^2")
print(f"lowest mode, half-angle 100 deg = {modes[1]:.3f} gamma/R^2")
print("NEGLECTED EFFECTS")
print(f"Poisson ratio (rough input) = {poisson:.2f}")
print(f"directional stiffness factor 1+a = {stiffness:.3f}")
print(f"top radius with directional tension = {stiffness * R / 10:.0f} nm")
print(f"sag with directional tension = {directional_sag / 10:.2f} nm")
print(f"isotropic sag / directional sag = {sag / directional_sag:.2f}")
print(f"temperature = {temperature:.0f} K")
print(f"thermal rms wandering at middle = {thermal_rms / 10:.2f} nm")
print(f"layer spacing (rough input) = {layer_spacing:.1f} angstrom")
print(f"stray-field tension = {stray_tension:.2e} eV/angstrom")
print(f"stray-field tension / gamma = {100 * stray_tension / gamma:.3f} %")
print(f"wall width (rough input) = {wall_width:.0f} angstrom")
print(f"wall width / R = {100 * wall_width / R:.2f} %")
print(f"hBN relative permittivity (rough input) = {hbn_permittivity:.1f}")
print(f"field inside hBN = {hbn_field:.2f} MV/cm")
print(f"hBN breakdown field (rough input) = {hbn_breakdown:.0f} MV/cm")
print(f"hBN field / breakdown field = {hbn_field / hbn_breakdown:.3f}")
print(f"unscreened voltage between layer midplanes = {voltage_bound:.3f} V")
print(f"band gap (rough input) = {band_gap:.1f} eV")
print("all assertions hold")
```

Output:

```
INPUTS (rough typical values)
line tension gamma = 0.100 eV/angstrom
areal polarization P = 3.30e-04 e/angstrom
potential step P/epsilon0 = 0.0597 V
field E = D/epsilon0 = 3.00 MV/cm
same field = 0.0300 V/angstrom
pin spacing = 400.0 nm
ISOTROPIC WALL
pressure 2PE = 1.980e-05 eV/angstrom^2
radius R = 505.1 nm
radius R = 5051 angstrom
radius of numerically relaxed wall = 505.1 nm
half-angle = 23.33 degrees
sag = 41.29 nm
sag of numerically relaxed wall = 41.29 nm
swept area = 11103 nm^2
contact field in triangular network = 3.79 MV/cm
maximum field for two pins = 7.58 MV/cm
maximum field for two pins = 0.0758 V/angstrom
lowest mode, half-angle 80 deg = 0.268 gamma/R^2
lowest mode, half-angle 100 deg = -0.187 gamma/R^2
NEGLECTED EFFECTS
Poisson ratio (rough input) = 0.25
directional stiffness factor 1+a = 2.667
top radius with directional tension = 1347 nm
sag with directional tension = 15.07 nm
isotropic sag / directional sag = 2.74
temperature = 300 K
thermal rms wandering at middle = 1.68 nm
layer spacing (rough input) = 6.5 angstrom
stray-field tension = -4.34e-05 eV/angstrom
stray-field tension / gamma = -0.043 %
wall width (rough input) = 100 angstrom
wall width / R = 1.98 %
hBN relative permittivity (rough input) = 3.3
field inside hBN = 0.91 MV/cm
hBN breakdown field (rough input) = 10 MV/cm
hBN field / breakdown field = 0.091
unscreened voltage between layer midplanes = 0.195 V
band gap (rough input) = 1.3 eV
all assertions hold
```
